\section*{Depletion width of a heavily doped GaN p–n homojunction}

\section{The form of the answer from dimensions}

An abrupt p--n homojunction has a density $N$ of ionized dopants on each side of the junction plane. The electrostatic potential rises by a total $V$ from the neutral p side to the neutral n side; $V$ includes any applied bias. Between the neutral regions lies a layer of width $W$ from which the mobile carriers have gone, so that the dopant charge is bare.

Only two quantities fix $W$. Poisson's equation contains the charge density and the permittivity $\varepsilon=\varepsilon_r\varepsilon_0$ through the ratio $qN/\varepsilon$, where $q$ is the elementary charge; its unit is V/nm$^2$. The other quantity is $V$. The one way to form a length from these two is
\begin{equation}
W=C\sqrt{\frac{\varepsilon V}{qN}},
\end{equation}
with $C$ a pure number.

A field estimate gives $C$. Each half of the layer carries a charge $qNW/2$ per area, so by Gauss's law the field at the junction plane is $qNW/(2\varepsilon)$. The field falls linearly to zero at both outer edges, and its mean is half the peak, $qNW/(4\varepsilon)$. The potential step is the mean field times the width, $V=qNW^2/(4\varepsilon)$, hence $C=2$.

For GaN take $N=10^{20}$ cm$^{-3}=0.1$ nm$^{-3}$, $V=3.4$ V and $\varepsilon_r=9$, for which $\varepsilon/q=0.4974$ V$^{-1}$nm$^{-1}$. Then
\begin{equation}
W=2\sqrt{\frac{0.4974\times3.4}{0.1}}\ \text{nm}=2\times4.11\ \text{nm}=8.2\ \text{nm},
\end{equation}
or 155 bohr.

\section{Derivation for unequal doping}

Let the p side be $x<0$ with acceptor density $N_A$, and the n side $x>0$ with donor density $N_D$. The layer extends from $-x_p$ to $x_n$. Ionized acceptors are negative and ionized donors positive, so $\psi''=-\rho/\varepsilon$ reads
\begin{equation}
\psi''=+\frac{qN_A}{\varepsilon}\ \ (-x_p<x<0),\qquad
\psi''=-\frac{qN_D}{\varepsilon}\ \ (0<x<x_n).
\end{equation}
The neutral regions are free of field, so $\psi'=0$ at both outer edges. One integration from each edge gives
\begin{equation}
\psi'=\frac{qN_A}{\varepsilon}(x+x_p),\qquad
\psi'=\frac{qN_D}{\varepsilon}(x_n-x).
\end{equation}
Here $\psi'$ is the magnitude of the field, which points from n to p. In a homojunction with uniform polarization there is no sheet charge at $x=0$, and $\varepsilon$ is the same on both sides. The two expressions therefore agree there, and their common value is the peak field
\begin{equation}
F=\frac{qN_Ax_p}{\varepsilon}=\frac{qN_Dx_n}{\varepsilon}.
\end{equation}
Solving for the two widths and adding them,
\begin{equation}
W=x_p+x_n=\frac{\varepsilon F}{q}\left(\frac1{N_A}+\frac1{N_D}\right).
\end{equation}
The potential step is the area of the field triangle, $V=FW/2$, so $F=2V/W$. Inserting this and multiplying by $W$,
\begin{equation}
W=\sqrt{\frac{2\varepsilon V}{q}\left(\frac1{N_A}+\frac1{N_D}\right)} .
\label{eq:W}
\end{equation}
For $N_A=N_D=N$ the bracket is $2/N$ and the estimate with $C=2$ returns. The peak field is then $2\times3.4/8.225=0.827$ V/nm, or 8.3 MV/cm, and each half-layer holds $4.1\times10^{13}$ elementary charges per cm$^2$.

If $N_A\ll N_D$, the bracket tends to $1/N_A$: the weakly doped side sets the width and contains nearly all of it. At $N_A=3\times10^{19}$ cm$^{-3}$ with the donors unchanged, $W=12.1$ nm, and the p side takes the fraction $N_D/(N_A+N_D)=1/1.3=77\%$.

\section{How sharp are the edges?}

The box model assumes that carriers vanish abruptly at the layer edges. This can be corrected without solving for the profile. Let $N$ now be the total dopant density on each side, with all donors ionized, electron density $n$, hole density $p$ and ionized acceptor density $N_A^-$. Multiply Poisson's equation by $\psi'$ and use $\psi'\psi''=(\psi'^2/2)'$. On the p side, integration from the neutral bulk to the junction gives
\begin{equation}
\frac{\varepsilon F^2}{2}=q\int(N_A^--p)\,d\psi=qN(V_p-a_p),\qquad
a_p=\int\left[1-\frac{N_A^--p}{N}\right]d\psi ,
\end{equation}
where $V_p$ is the part of $V$ that falls on the p side. On the n side, integration from the junction to the bulk gives
\begin{equation}
\frac{\varepsilon F^2}{2}=q\int(N-n)\,d\psi=qN(V_n-a_n),\qquad
a_n=\int\frac{n}{N}\,d\psi .
\end{equation}
Minority carriers have been neglected on each side. Since $V_p+V_n=V$, the sum is
\begin{equation}
\varepsilon F^2=qN(V-a_n-a_p).
\end{equation}
By Gauss's law each side holds the charge $\varepsilon F$ per area. Spread at the full density $qN$, the two charges would fill the charge-equivalent width
\begin{equation}
W_{\rm eff}=\frac{2\varepsilon F}{qN}=2\sqrt{\frac{\varepsilon(V-a_n-a_p)}{qN}} .
\label{eq:Weff}
\end{equation}
The box formula thus needs $V\gg a_n+a_p$, and it becomes poor under a forward bias that removes most of the bending. For the GaN parameters used below and a remaining bending of 0.6 V, it gives 3.5 nm, while the model with carriers gives 2.5 nm.

\paragraph{Electron edge.} With an electron mass of 0.2 free-electron masses, the Fermi energy of a cold gas of density $N$ is $E_F=0.393$ eV. When the band edge has risen so that the local Fermi energy is $\eta$, the density is $n=N(\eta/E_F)^{3/2}$, and
\begin{equation}
a_n=\frac1q\int_0^{E_F}\left(\frac{\eta}{E_F}\right)^{3/2}d\eta=\frac{2E_F}{5q}=0.157\ \text{V}.
\end{equation}
Fermi--Dirac statistics at 300 K give 0.160 V.

\paragraph{Acceptor edge.} Take an acceptor level $E_A=0.2$ eV above the valence edge, with degeneracy factor $g=4$, and write $v$ for the height of the Fermi level above the local valence edge. Then
\begin{equation}
\frac{N_A^-}{N}=\frac{1}{1+g\,e^{(E_A-v)/kT}} ,
\end{equation}
which passes one half at $v=E_A+kT\ln g=0.236$ eV at 300 K. With a hole density-of-states mass of 1.5, neutrality puts the bulk Fermi level at $v_p=0.108$ eV, and the bulk contains $7\times10^{17}$ holes per cm$^3$. Fewer than 1\% of the acceptors are ionized there, while inside the layer, away from its outer edge, nearly all are. The density in Eq.~(\ref{eq:W}) is the one inside the layer. The bands must bend by about $0.236-0.108=0.128$ eV before the acceptors ionize, so $a_p\approx0.128$ V, which is also the value of the full integral.

\section{Which bending belongs in the formula?}

In equilibrium the Fermi level is flat. The conduction edge lies $E_g-v_p$ above it on the p side and $u_n=0.391$ eV below it on the n side. With $E_g=3.4$ eV,
\begin{equation}
qV_{\rm bi}=E_g+u_n-v_p=3.4+0.391-0.108=3.683\ \text{eV}.
\end{equation}
The bending exceeds the gap, but the edge terms take back $0.160+0.128=0.288$ V and leave 3.395 V. Equation~(\ref{eq:Weff}) then gives $W_{\rm eff}=8.22$ nm, within 0.1\% of the simple estimate. A numerical solution of the nonlinear Poisson equation with the same carriers and acceptors also gives 8.22 nm.

The near-equality has a traceable origin. With $a_p\approx(E_A+kT\ln g-v_p)/q$, the bulk level $v_p$ cancels:
\begin{equation}
q(V_{\rm bi}-a_n-a_p)\approx E_g+(u_n-qa_n)-(E_A+kT\ln g).
\end{equation}
The two corrections are $+0.231$ eV and $-0.236$ eV. They cancel because of these parameter values, not by a general law. The digits also rest on a parabolic conduction band, which is approximate at a filling of 0.39 eV. With the two-band dispersion $E(1+E/E_g)=\hbar^2k^2/2m$ that underlies the tunnelling estimate below, $u_n=0.353$ eV, $a_n=0.139$ V and $qV_{\rm bi}=3.645$ eV; the first correction becomes $+0.214$ eV and $W_{\rm eff}=8.20$ nm, 0.3\% below the simple estimate. If the total bending were instead held at 3.4 V by a small forward bias, with edges of the same shape, the loss of 0.288 V would be 8.5\% of $V$ and would lower $W_{\rm eff}$ by about 4\% from the box value.

At 450 K, with gap, masses, acceptor level and permittivity held fixed, $W_{\rm eff}=8.19$ nm.

Another definition of the width gives another number. With the carriers treated as a local gas, as here, the points where the net charge density equals half of $qN$ are 7.6 nm apart at 300 K. Treating the electrons as waves moves the point on the n side outward by about 0.1 nm. In the local model the tails outside the two points hold the charge of about 1.0 nm of full doping. This is more than the difference between 8.2 and 7.6 nm, because the charge between the two points is itself below full doping near the edges.

\section{Field, tunnelling and dopant statistics}

The peak field is 2.8 times a rough bulk breakdown field of 3 MV/cm. That figure does not transfer directly to this layer. Creating an electron--hole pair by impact costs at least $E_g$, and a carrier crossing the layer gains at most $qV$, here one gap and in the equilibrium model 0.28 eV more. Avalanche multiplication has almost no room until reverse bias is added.

For direct tunnelling, let $e$ be the energy above the local valence edge, and use the two-band decay constant $\kappa=\sqrt{2me(E_g-e)/E_g}/\hbar$ with $m$ equal to 0.2 free-electron masses at both band edges. For $qV=E_g$, the box model gives $e=E_gs$ with $s=2(y/W)^2$ in the p half, where $y$ is the distance from the outer edge. The n half contributes equally by symmetry. With $t=y/W$, the exponent $S=2\int\kappa\,dy$ is
\begin{align}
S&=\frac{2W\sqrt{2mE_g}}{\hbar}\;2\int_0^{1/2}\sqrt2\,t\sqrt{1-2t^2}\,dt\\
&=\frac{2W\sqrt{2mE_g}}{\hbar}\,\frac{\sqrt2}{3}\left(1-2^{-3/2}\right),
\end{align}
because $\int t\sqrt{1-2t^2}\,dt=-(1-2t^2)^{3/2}/6$. The result is $S=21.2$ and a transmission $e^{-S}$ of order $10^{-9}$, without prefactor and for motion normal to the junction. It assumes a light valence band along the tunnelling direction, which is not the density-of-states mass of 1.5 used above. If the valence mass were 1.5, with $\kappa^{-2}$ taken as the sum of the separate conduction-band and valence-band terms, $S$ would be about 31 and the transmission of order $10^{-14}$. With the gap, the masses and $qV=E_g$ held fixed, $S$ is proportional to $W$. A width larger by 5\% through lower doping then raises $S$ by about 1 and cuts the transmission by nearly a factor of three, so an estimate that is good for the width can be poor for the current. Reverse bias also widens the layer, but it lowers $S$, because the field grows and the tunnelling path becomes shorter.

The mean dopant spacing, $N^{-1/3}=2.2$ nm, is not small beside the half-width of 4.1 nm. A patch of side $W$ has on average $M=NW^3/2=27.8$ dopants in each half-layer. Varying Eq.~(\ref{eq:W}) about equal doping gives
\begin{equation}
\frac{\delta W}{W}=-\frac14\left(\frac{\delta N_A}{N}+\frac{\delta N_D}{N}\right).
\end{equation}
For independent Poisson counts each relative variance is $1/M$, so the variance of $\delta W/W$ is $2/(16M)$ and its spread is $1/\sqrt{8M}=6.7\%$. Sampling the counts without linearizing gives 7.3\%. This is about 0.6 nm, for patches treated as independent. Only the numbers of dopants vary in this estimate; with random depths as well, sampling gives a spread between 7.5\% and 8\%, depending on how the width is defined.

\section{Comparison with real junctions}

The masses, acceptor level, gap and breakdown field used here are rough typical values for GaN. A density of $10^{20}$ cm$^{-3}$ is high for both dopants, and for magnesium acceptors it is the most doubtful input, since compensation can leave a much lower net density. The case $N_A=3\times10^{19}$ cm$^{-3}$ shows the size of the effect: 12.1 nm in place of 8.2 nm. The other inputs matter less. With the rest held fixed, $\varepsilon_r=10$ gives 8.7 nm, and a bending lower by 0.2 V, a rough allowance for gap narrowing at high doping, gives 8.0 nm. A single sharp acceptor level is an idealization at this density, but in the model with carriers, moving it from 0.1 to 0.3 eV changes the equilibrium $W_{\rm eff}$ only from 8.3 to 8.1 nm. A magnesium profile can also be graded rather than abrupt, and a nitride tunnel junction can contain an InGaN layer whose polarization charge changes the field; Eq.~(\ref{eq:W}) covers neither case. Tunnelling through defect states is left out as well. For an abrupt, uncompensated homojunction with ionized densities of exactly $10^{20}$ cm$^{-3}$ on both sides, the estimate is 8 nm, uncertain by several tenths of a nanometre. An error of 20\% in both densities shifts it by a further 0.7 to 1.0 nm.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Dopant density, each side: 1.0e+20 cm^-3 = 0.100 nm^-3
Band bending: 3.40 V; relative permittivity: 9.0
Permittivity / elementary charge: 0.49737 1/(V nm)
Depletion width W, formula: 8.225 nm
Depletion width W, shooting: 8.225 nm
W in bohr: 155.4 bohr
Width of each side: 4.112 nm
Sheet charge of each side: 4.112e+13 e/cm^2
Peak field: 8.27 MV/cm
Rough bulk breakdown field: 3.0 MV/cm
Peak / breakdown field: 2.76
W at bending 3.2 V: 7.979 nm
W at bending 3.6 V: 8.463 nm
W at relative permittivity 10: 8.669 nm
W at NA = 3e19 cm^-3, formula: 12.106 nm
W at NA = 3e19 cm^-3, shooting: 12.106 nm
Gap: 3.4 eV; masses e, h: 0.2, 1.5 m_e
Acceptor depth: 0.2 eV; factor g: 4
Cold electron Fermi energy: 0.393 eV
Two fifths of it: 0.157 eV
300 K: thermal energy kT: 0.0259 eV
300 K: n side, E_F - E_c: 0.391 eV
300 K: p side, E_F - E_v: 0.108 eV
300 K: neutral p side, holes: 7.05e+17 cm^-3
300 K: equilibrium band bending: 3.683 V
300 K: edge terms a_n, a_p: 0.160, 0.128 V
300 K: bending left: 3.395 V
300 K: charge-equivalent width, formula: 8.219 nm
300 K: charge-equivalent width, grid: 8.219 nm
300 K: width between half-charge points: 7.64 nm
300 K: peak field, grid: 8.26 MV/cm
450 K: thermal energy kT: 0.0388 eV
450 K: n side, E_F - E_c: 0.390 eV
450 K: p side, E_F - E_v: 0.124 eV
450 K: neutral p side, holes: 3.41e+18 cm^-3
450 K: equilibrium band bending: 3.666 V
450 K: edge terms a_n, a_p: 0.163, 0.132 V
450 K: bending left: 3.370 V
450 K: charge-equivalent width, formula: 8.188 nm
450 K: charge-equivalent width, grid: 8.188 nm
450 K: width between half-charge points: 7.58 nm
450 K: peak field, grid: 8.23 MV/cm
Tunnel exponent S, formula: 21.18
Tunnel exponent S, quadrature: 21.18
Transmission exp(-S): 6.4e-10
S in self-consistent profile, 300 K: 20.93
Transmission in that profile: 8.2e-10
Mean dopant spacing N^(-1/3): 2.15 nm
Dopants per half-layer, patch of side W: 27.8
Relative spread of W, formula: 6.7 %
Relative spread of W, sampled: 7.3 %
\end{verbatim}
